Arrhenius selectivity and its crossover temperature: inference from paired etch depths

Problem

Film 1, a model SiO₂, and film 2, a model Si₃N₄, are etched side by side in anhydrous HF vapour. Five runs at the same HF pressure last 60 s each and differ in temperature. The removed thicknesses d₁ and d₂ below were made for this exercise and rounded as data are; they are not material values.

T (K)    d₁ (nm)    d₂ (nm)
300      35.6       2.01
320      25.1       2.62
340      20.8       3.95
360      16.4       5.57
380      12.6       6.82

The error of each ln d is the sum of two independent parts with zero mean. One part is shared by both films in a run and has standard deviation σ_c = 0.05. The other is independent for each film and has standard deviation σ_e = 0.02, rounding included. Errors of different runs are independent, and the temperatures are taken as error-free.

Find the apparent barriers and prefactors of both films, the temperature at which the etch preference reverses, and the highest temperature at which the selectivity is still 10. Give standard errors.

Model

Each film etches at a steady rate from the start of the run, so R_i = d_i/t, where t is the run time. At the fixed pressure the rates follow

R_i = A_i exp(−E_i/k_BT),

with A_i > 0 and E_i independent of temperature. The apparent barrier E_i is defined by the slope of ln R_i against 1/T and may have either sign. The selectivity of film 1 over film 2 is

S = R₁/R₂ = (A₁/A₂) exp[(E₂ − E₁)/k_BT].

Setting S = 1 and taking the logarithm gives

T* = (E₂ − E₁)/[k_B ln(A₂/A₁)].

A crossover exists if this expression is finite and positive, that is, if E₂ − E₁ and ln(A₂/A₁) are nonzero and have the same sign. Since

d ln S/dT = −(E₂ − E₁)/(k_BT²)

keeps one sign, S then passes through 1 once, and the preference reverses there. For E₂ > E₁, film 1 etches faster below T* and film 2 above it.

Fitting the selectivity

Let x = 1/T and y = ln S = ln(d₁/d₂). The run time cancels, and the model becomes a straight line,

y = a + bx,  a = ln(A₁/A₂),  b = (E₂ − E₁)/k_B.

The shared error cancels from y as well. What remains is the difference of two independent errors, with variance σ_y² = 2σ_e² in every run. Equal variances call for unweighted least squares. With n = 5, means x̄ and ȳ, and S_xx = Σ(x_j − x̄)²,

b = Σ(x_j − x̄)y_j/S_xx,  a = ȳ − bx̄.

In order of rising temperature the data give y = 2.87, 2.26, 1.66, 1.08 and 0.614. The fit yields

b = 3251 K,  a = −7.93,
E₂ − E₁ = 0.280 eV,  ln(A₂/A₁) = 7.93.

Both quantities are positive, so there is a crossover:

T* = −b/a = 409.9 K.

It lies above the hottest run. Its value therefore rests on the premise that the straight line for ln S continues unchanged up to T*.

The scatter about the line tests the straight-line model together with σ_e; it does not test σ_c, which has cancelled from y. The sum of squared residuals divided by σ_y² is 4.24. Two fitted parameters leave 3 degrees of freedom, for which Gaussian errors give an expectation of 3 and a standard deviation of √6. The data lie within one standard deviation of that expectation.

Barriers and prefactors of the single films

The same least-squares formula applied to ln R_i gives a slope −E_i/k_B and an intercept ln A_i:

film 1: E₁ = -0.123 eV, A₁ = 0.0050 nm/s
film 2: E₂ = 0.157 eV, A₂ = 14 nm/s

The negative E₁ states that film 1 etches more slowly as it is heated. A simple mechanism can produce this. Let the rate be proportional to exp(−E_s/k_BT) times a low HF coverage, and let that coverage be proportional to exp(Q/k_BT) at fixed pressure. The apparent barrier is then E_s − Q, which is negative for Q > E_s. The data determine the difference and not E_s and Q separately.

How errors reach the barriers

The slope is a linear combination of the data with weights (x_j − x̄)/S_xx, whose squares sum to 1/S_xx. For a single film both parts of the error contribute:

σ(E_i) = k_B √[(σ_c² + σ_e²)/S_xx] = 0.008 eV.

The corresponding standard error of ln A_i is √{(σ_c² + σ_e²)(1/n + x̄²/S_xx)} = 0.29.

The errors of E₁ and E₂ are correlated through the shared part, with covariance k_B²σ_c²/S_xx. Twice this covariance is subtracted in the variance of the difference, which leaves

σ(E₂ − E₁) = k_B √(2σ_e²/S_xx) = 0.0044 eV.

Adding the two single-film errors in quadrature would give 0.0118 eV, because it would count run-to-run variations that the ratio has removed.

How errors reach the crossover

Write the line about its centre, y = ȳ + b(x − x̄). The crossover x* = 1/T* is then

x* = x̄ − ȳ/b.

A small change of the data shifts it by

δx* = −δȳ/b + ȳ δb/b² = −[δȳ + (x* − x̄)δb]/b,

where ȳ/b = −(x* − x̄) was used. The errors of ȳ and b are uncorrelated, since their covariance is proportional to Σ(x_j − x̄) = 0. Their variances are σ_y²/n and σ_y²/S_xx. With δT* = −T*²δx*, to first order in the data errors,

σ(T*) = T*² (σ_y/|b|) √[1/n + (x* − x̄)²/S_xx] = 1.5 K.

The first term under the root comes from the height of the line and the second from its tilt. The tilt term grows with the distance of the crossover from the centre of the data in 1/T.

The form T* = −b/a hides a correlation. The intercept is the line's value at x = 0, far outside the measured interval, and its variance is σ_y²(1/n + x̄²/S_xx). Its covariance with the slope is −x̄σ_y²/S_xx. If a and b were treated as independent, the error of T* would come out as 10.1 K, which is 6.6 times the correct propagated value. A tilt that raises b also lowers a, and most of the two changes cancels in the quotient.

The temperature for a required selectivity

For a required selectivity s, the line gives

1/T_s = x̄ + (ln s − ȳ)/b.

The same derivation applies with ȳ replaced by ȳ − ln s, so the error formula holds with x* replaced by 1/T_s and T* by T_s. For s = 10,

T_s = 317.7 K,  σ(T_s) = 0.5 K.

Because b > 0, the fitted selectivity exceeds 10 below this temperature. T_s lies inside the measured range and nearer its centre in 1/T than the crossover does, which makes the tilt term smaller.

Result

E₁ = -0.123 ± 0.008 eV
E₂ = 0.157 ± 0.008 eV
E₂ − E₁ = 0.280 ± 0.004 eV
ln(A₂/A₁) = 7.93 ± 0.15
T* = 409.9 ± 1.5 K

The model SiO₂ etches faster than the model Si₃N₄ below T*, and the order is reversed above it.